# Zero-point displacement of sulphur in the A1' mode of monolayer MoS2: test program

```python
# Result under test: in the A1' vibration of monolayer MoS2 each S atom has
#   u_rms = sqrt(hbar / (4 m_S omega)), about 0.026 angstrom at 403 cm^-1,
# where u = (z_top - z_bottom)/2 is the breathing coordinate of one cell,
# m_S the mass of one S atom and omega the angular frequency.
# The value is per cell, for a flat branch that mixes with no other
# vibration; one zone-centre phonon shared by
# N cells gives each atom only u_rms/sqrt(N).
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import polygamma

ANG = 1e-10
wavenumber = 403.0            # cm^-1, given
wavenumber_a2 = 470.0         # cm^-1, rough value for the A2'' mode
rel_mass_s, rel_mass_mo = 32.06, 95.95
mass_s = rel_mass_s * sc.atomic_mass
mass_mo = rel_mass_mo * sc.atomic_mass
lattice_const, height = 3.16, 1.56   # angstrom, rough geometry
temperature = 300.0           # K
to_omega = 2 * np.pi * sc.c * 100
omega = to_omega * wavenumber
omega_a2 = to_omega * wavenumber_a2

# Derived formula
u2 = sc.hbar / (4 * mass_s * omega)
u_rms = np.sqrt(u2)
assert round(u_rms / ANG, 3) == 0.026

# Zone-centre vibrations in nine coordinates: six Mo-S bond springs
# and one vertical S-S spring; order of atoms: Mo, top S, bottom S
rho = lattice_const / np.sqrt(3)
bond = np.hypot(rho, height)
k_vertical = omega_a2**2 / (1 / mass_s + 2 / mass_mo)
k_bond = k_vertical / (3 * (height / bond)**2)
k_ss = (mass_s * omega**2 - k_vertical) / 2
assert k_ss > 0
hessian = np.zeros((9, 9))
for atom, side in ((1, 1), (2, -1)):
    for angle in 2 * np.pi * np.arange(3) / 3:
        n = np.array([rho * np.cos(angle), rho * np.sin(angle),
                      side * height]) / bond
        stretch = np.zeros(9)
        stretch[:3] = -n
        stretch[3 * atom:3 * atom + 3] = n
        hessian += k_bond * np.outer(stretch, stretch)
stretch = np.zeros(9)
stretch[5], stretch[8] = 1, -1
hessian += k_ss * np.outer(stretch, stretch)
masses = np.repeat([mass_mo, mass_s, mass_s], 3)
eigval, eigvec = np.linalg.eigh(hessian / np.sqrt(np.outer(masses, masses)))
freq = np.sqrt(np.abs(eigval))
i_a1 = np.argmin(abs(freq - omega))
i_a2 = np.argmin(abs(freq - omega_a2))
assert abs(freq[i_a1] / omega - 1) < 1e-8
assert abs(freq[i_a2] / omega_a2 - 1) < 1e-8
a1, a2 = eigvec[:, i_a1], eigvec[:, i_a2]
assert np.max(np.abs(a1[[0, 1, 2, 3, 4, 6, 7]])) < 1e-7   # only S, only z
assert abs(a1[5] + a1[8]) < 1e-7                          # opposite, equal
var_a1 = sc.hbar / (2 * mass_s * freq[i_a1]) * a1[5]**2
var_a2 = sc.hbar / (2 * mass_s * freq[i_a2]) * a2[5]**2
assert abs(var_a1 / u2 - 1) < 1e-7
weight_a2 = mass_mo / (2 * (mass_mo + 2 * mass_s))
assert abs(a2[5]**2 / weight_a2 - 1) < 1e-7


def kinetic(points, step):
    """Matrix of -(1/2) d^2/dx^2 on a uniform grid (sinc basis)."""
    d = np.subtract.outer(np.arange(points), np.arange(points))
    safe = np.where(d == 0, 1, d)
    off = 2.0 * (1 - 2 * (np.abs(d) % 2)) / safe**2
    return np.where(d == 0, np.pi**2 / 3, off) / (2 * step**2)


# Two S atoms as two quantum particles with Mo at rest; lengths in
# sqrt(hbar/(m_S omega)), energies in hbar omega; no effective mass enters
pts, step = 31, 0.4
x = (np.arange(pts) - pts // 2) * step
top, bottom = np.meshgrid(x, x, indexing="ij")
spring_unit = mass_s * omega**2
potential = (0.5 * k_vertical / spring_unit * (top**2 + bottom**2)
             + 0.5 * k_ss / spring_unit * (top - bottom)**2)
t1, one = kinetic(pts, step), np.eye(pts)
ham = np.kron(t1, one) + np.kron(one, t1) + np.diag(potential.ravel())
ground = eigh(ham, subset_by_index=[0, 0])[1][:, 0]
breath2 = np.sum(ground**2 * ((top - bottom).ravel() / 2)**2)
u_grid = np.sqrt(breath2 * sc.hbar / (mass_s * omega))
assert abs(u_grid / u_rms - 1) < 1e-5
s2 = np.sum(ground**2 * (top - bottom).ravel()**2)
s_rms = np.sqrt(s2 * sc.hbar / (mass_s * omega))

# Energy sharing: mean potential energy of the breathing coordinate
force_const = 2 * mass_s * omega**2
mean_pot = 0.5 * force_const * u_grid**2
assert abs(mean_pot / (sc.hbar * omega / 4) - 1) < 1e-4

# Periodic triangular lattice of breathing coordinates with dispersion:
# frequency falls from the zone centre to the K corner by the set fraction
side_cells, drop = 12, 0.10
cells = side_cells**2
coupling = (1 - (1 - drop)**2) / 9
dyn = np.eye(cells) * (1 - 6 * coupling)
for i in range(side_cells):
    for j in range(side_cells):
        for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)):
            other = ((i + di) % side_cells) * side_cells + (j + dj) % side_cells
            dyn[i * side_cells + j, other] += coupling
w2, modes = np.linalg.eigh(dyn)
w = np.sqrt(w2) * omega
assert abs(w[0] / omega - (1 - drop)) < 1e-9
share = sc.hbar / (4 * mass_s * w) * modes[0]**2   # each mode, one cell
u_single = np.sqrt(share[-1])                      # zone-centre phonon
assert abs(u_single * np.sqrt(cells) / u_rms - 1) < 1e-7
u_disp = np.sqrt(share.sum())
assert 1 < u_disp / u_rms < 1.06

# Thermal motion: explicit sum over levels against the coth law
ratio = sc.hbar * omega / (sc.k * temperature)
levels = np.arange(200)
boltz = np.exp(-ratio * levels)
mean_level = np.sum((levels + 0.5) * boltz) / boltz.sum()
u_thermal = np.sqrt(sc.hbar / (2 * mass_s * omega) * mean_level)
coth = 1 / np.tanh(ratio / 2)
assert abs(u_thermal**2 / (u2 * coth) - 1) < 1e-10
excited = 1 - boltz[0] / boltz.sum()

# Anharmonicity: Morse potential with the same curvature at its minimum
morse_range = 2.0             # 1/angstrom, assumed
length = np.sqrt(sc.hbar / (2 * mass_s * omega))
alpha = morse_range * length / ANG
pts, step = 81, 0.2
x = (np.arange(pts) - pts // 2) * step
morse = (1 - np.exp(-alpha * x))**2 / (2 * alpha**2)
psi = eigh(kinetic(pts, step) + np.diag(morse), subset_by_index=[0, 0])[1][:, 0]
mean_x = np.sum(psi**2 * x)
var_x = np.sum(psi**2 * (x - mean_x)**2)
exact_var = polygamma(1, 2 / alpha**2 - 1) / alpha**2  # known Morse variance
assert abs(var_x / exact_var - 1) < 1e-6
assert abs(mean_x / (0.75 * alpha) - 1) < 0.03   # leading order in alpha
u_morse = length * np.sqrt(var_x)
assert abs(u_morse / u_rms - 1) < 0.01

u_z = np.sqrt(var_a1 + var_a2)
mev = 1e3 / sc.e
print(f"A1' wavenumber (given): {wavenumber:.0f} cm^-1")
print(f"relative atomic mass S: {rel_mass_s:.2f}, Mo: {rel_mass_mo:.2f}")
print(f"mass of one S atom: {mass_s:.4e} kg")
print(f"hbar: {sc.hbar:.4e} J s")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"quantum hbar*omega: {sc.hbar * omega * mev:.2f} meV")
print(f"zero-point energy: {sc.hbar * omega / 2 * mev:.2f} meV")
print(f"force constant 2 m omega^2: {force_const:.1f} N/m")
print(f"mean square u: {u2 / ANG**2:.4e} angstrom^2")
print(f"u_rms, formula: {u_rms / ANG:.5f} angstrom")
print(f"u_rms, formula: {u_rms * 1e12:.2f} pm")
print(f"u_rms, two-particle grid: {u_grid / ANG:.5f} angstrom")
print(f"rms change of S-S distance, grid: {s_rms / ANG:.4f} angstrom")
print(f"mean potential energy, grid: {mean_pot * mev:.2f} meV")
print(f"rough lattice constant: {lattice_const:.2f} angstrom")
print(f"rough S height above Mo plane: {height:.2f} angstrom")
print(f"Mo-S bond length from these: {bond:.2f} angstrom")
print(f"u_rms / bond length: {100 * u_rms / ANG / bond:.2f} %")
print(f"A1' largest Mo component: {np.max(np.abs(a1[:3])):.0e}")
print(f"A1' squared weight on each S: {a1[5]**2:.4f}")
print(f"cells in lattice test: {cells}")
print(f"u_rms from zone-centre phonon alone: {u_single / ANG:.5f} angstrom")
print(f"assumed frequency drop to K: {100 * drop:.0f} %")
print(f"u_rms with this dispersion: {u_disp / ANG:.5f} angstrom")
print(f"change by dispersion: {100 * (u_disp / u_rms - 1):.1f} %")
print(f"temperature: {temperature:.0f} K")
print(f"hbar*omega / kT: {ratio:.3f}")
print(f"coth factor in mean square: {coth:.3f}")
print(f"probability of being excited: {excited:.3f}")
print(f"u_rms at this temperature: {u_thermal / ANG:.4f} angstrom")
print(f"change by temperature: {100 * (u_thermal / u_rms - 1):.1f} %")
print(f"assumed Morse range parameter: {morse_range:.1f} 1/angstrom")
print(f"change of spread, Morse: {100 * (u_morse / u_rms - 1):.2f} %")
print(f"shift of mean u, Morse: {mean_x * length / ANG:.4f} angstrom")
print(f"rough A2'' wavenumber: {wavenumber_a2:.0f} cm^-1")
print(f"A2'' squared weight on each S: {a2[5]**2:.4f}")
print(f"S rms from A2'' alone: {np.sqrt(var_a2) / ANG:.4f} angstrom")
print(f"S rms along z, A1' and A2'': {u_z / ANG:.4f} angstrom")
print("all good")
```

It prints:

```
A1' wavenumber (given): 403 cm^-1
relative atomic mass S: 32.06, Mo: 95.95
mass of one S atom: 5.3237e-26 kg
hbar: 1.0546e-34 J s
angular frequency: 7.5911e+13 rad/s
quantum hbar*omega: 49.97 meV
zero-point energy: 24.98 meV
force constant 2 m omega^2: 613.6 N/m
mean square u: 6.5238e-04 angstrom^2
u_rms, formula: 0.02554 angstrom
u_rms, formula: 2.55 pm
u_rms, two-particle grid: 0.02554 angstrom
rms change of S-S distance, grid: 0.0511 angstrom
mean potential energy, grid: 12.49 meV
rough lattice constant: 3.16 angstrom
rough S height above Mo plane: 1.56 angstrom
Mo-S bond length from these: 2.40 angstrom
u_rms / bond length: 1.06 %
A1' largest Mo component: 3e-15
A1' squared weight on each S: 0.5000
cells in lattice test: 144
u_rms from zone-centre phonon alone: 0.00213 angstrom
assumed frequency drop to K: 10 %
u_rms with this dispersion: 0.02644 angstrom
change by dispersion: 3.5 %
temperature: 300 K
hbar*omega / kT: 1.933
coth factor in mean square: 1.338
probability of being excited: 0.145
u_rms at this temperature: 0.0295 angstrom
change by temperature: 15.7 %
assumed Morse range parameter: 2.0 1/angstrom
change of spread, Morse: 0.20 %
shift of mean u, Morse: 0.0020 angstrom
rough A2'' wavenumber: 470 cm^-1
A2'' squared weight on each S: 0.2997
S rms from A2'' alone: 0.0183 angstrom
S rms along z, A1' and A2'': 0.0314 angstrom
all good
```
